THE THOMSEN PICOSECOND STRAIN PULSE

A sudden temperature rise below a free surface leaves a static expansion and launches a bipolar strain pulse into the solid. Both follow from one-dimensional linear thermoelasticity.

1. Premises and conventions

- The solid fills z ≥ 0. Its surface z = 0 is free of stress, and z points into the solid.
- The solid is a cubic crystal with a (001) surface, density ρ and elastic constants C₁₁, C₁₂, C₄₄. It is initially at rest, unstrained and at uniform temperature.
- At t = 0 the temperature rises by ΔT exp(−z/ζ), uniformly in x and y. ΔT is the rise at the surface. The profile then stays fixed: there is no heat diffusion.
- Thermal stress is linear in the temperature rise and comes from the linear expansion coefficient a. All material coefficients are constant, strains are small, and sound is not damped.
- u(z,t) is the displacement along z and η = ∂u/∂z the strain. Tension and extension are positive.
- sgn(x) = +1 for x > 0 and −1 for x < 0.

Nothing drives transverse motion: the heating is uniform in x and y, and the thermal stress of a cubic crystal has no shear part. The transverse displacements start at zero and stay zero. Hence η is the one nonzero strain component.

2. Stress

Free thermal expansion by aθ along each axis, with θ the local temperature rise, produces no stress. Hooke's law therefore acts on the strain minus aθ:

ε_xx − aθ = −aθ,  ε_yy − aθ = −aθ,  ε_zz − aθ = η − aθ.

The normal stress along z is

σ = C₁₁(η − aθ) − 2C₁₂aθ = C₁₁η − (C₁₁ + 2C₁₂)aθ.

Insert θ = ΔT exp(−z/ζ) and define

η₀ = aΔT (C₁₁ + 2C₁₂)/C₁₁.

Then

σ = C₁₁[η − η₀ exp(−z/ζ)].  (1)

Poisson form. Under uniaxial stress along z, without heating, the lateral stress vanishes:

(C₁₁ + C₁₂)ε_xx + C₁₂ε_zz = 0.

So the Poisson ratio for this direction is ν = −ε_xx/ε_zz = C₁₂/(C₁₁ + C₁₂). It gives

1 + ν = (C₁₁ + 2C₁₂)/(C₁₁ + C₁₂),  1 − ν = C₁₁/(C₁₁ + C₁₂),

and therefore

η₀ = aΔT (1 + ν)/(1 − ν).  (2)

An isotropic solid obeys the same stress law, with ν its Poisson ratio.

3. Separating the static part

Newton's law is ρ ∂²u/∂t² = ∂σ/∂z. Equilibrium with a free surface requires σ = 0 everywhere, so by (1) the static strain is η₀ exp(−z/ζ). Integrate it with zero displacement at infinite depth:

u_s(z) = −η₀ζ exp(−z/ζ).

Write u = u_s + w. Then σ = C₁₁ ∂w/∂z, and since u_s does not depend on time,

∂²w/∂t² = v² ∂²w/∂z²,  v = √(C₁₁/ρ).  (3)

Here v is the longitudinal sound speed along [001].

Boundary condition: σ(0,t) = 0 gives ∂w/∂z = 0 at z = 0.

Initial conditions: a finite stress transfers no momentum in zero time, so u = 0 and ∂u/∂t = 0 just after heating. Hence

w(z,0) = −u_s(z) = η₀ζ exp(−z/ζ),  ∂w/∂t(z,0) = 0.

4. Solving the wave equation

Extend the initial displacement evenly to the whole line:

W(z) = η₀ζ exp(−|z|/ζ).

D'Alembert's solution for zero initial velocity is

w(z,t) = ½[W(z − vt) + W(z + vt)].  (4)

It meets the boundary condition for t > 0. W is even, so its derivative W′ is odd, and

∂w/∂z(0,t) = ½[W′(−vt) + W′(vt)] = 0.

W has a kink at z = 0, which travels into the solid as a front at z = vt. The displacement is continuous there, but its derivatives jump. Momentum balance must therefore be checked at the front. Let [X] be the value just ahead minus the value just behind. From (4),

[∂w/∂z] = −η₀,  [∂w/∂t] = +vη₀.

A front moving at speed v requires [σ] = −ρv[∂w/∂t]. The left side is −C₁₁η₀ and the right side is −ρv²η₀. They agree because C₁₁ = ρv².

5. The strain

Differentiate W:

W′(x) = −η₀ sgn(x) exp(−|x|/ζ).

For z > 0 and t > 0, z + vt is positive. Adding the static strain to ∂w/∂z gives

η(z,t) = η₀ exp(−z/ζ) − (η₀/2) exp(−(z + vt)/ζ) − (η₀/2) sgn(z − vt) exp(−|z − vt|/ζ).  (5)

The three terms are:

- the static thermal expansion;
- a term that decays in time as exp(−vt/ζ);
- a bipolar pulse that travels inwards without change of shape.

The factor ½ arises because the initial displacement splits into two equal waves. The one moving towards the surface is reflected there with its strain reversed. It forms the rear, tensile half of the pulse.

Ahead of the front, z > vt, (5) reduces to

η = η₀ exp(−z/ζ)[1 − cosh(vt/ζ)],

which is negative and falls with time. The leading half is compressive.

Behind the front, z < vt,

η = η₀ exp(−z/ζ) + (η₀/2) exp(−vt/ζ)[exp(z/ζ) − exp(−z/ζ)].

This is positive and falls with time towards the static strain. At a fixed depth z the extreme strains thus occur on the two sides of the front. Setting vt = z gives

η₋ = −(η₀/2)[1 − exp(−z/ζ)]²  just ahead,  (6)
η₊ = η₋ + η₀  just behind.  (7)

6. Two checks

Surface displacement. From (4),

u(0,t) = −η₀ζ + W(vt) = −η₀ζ[1 − exp(−vt/ζ)].

The surface moves outwards, towards negative z. The same value follows from u(0,t) = −∫₀^∞ η dz with (5).

Energy. The energy of w per unit area is

E = ½∫₀^∞ [C₁₁(∂w/∂z)² + ρ(∂w/∂t)²] dz.

With (4) and ρv² = C₁₁, the cross terms cancel:

E = ¼C₁₁∫₀^∞ [W′(z − vt)² + W′(z + vt)²] dz.

Since W′² is even, the two half-line integrals add up to one integral over the whole line:

E = ¼C₁₁∫W′(x)² dx = ¼C₁₁η₀²ζ.  (8)

The energy does not depend on time, as a stress-free surface requires.

7. Spectrum of the bipolar pulse

At a fixed depth use the delayed time τ = t − z/v and put γ = v/ζ. The travelling term of (5) becomes

p(τ) = (η₀/2) sgn(τ) exp(−γ|τ|).

Take this pulse on the whole τ axis, with the convention P(ω) = ∫p(τ) exp(iωτ) dτ. Since p is odd, the sine part alone contributes:

P(ω) = iη₀∫₀^∞ sin(ωτ) exp(−γτ) dτ = iη₀ω/(ω² + γ²).  (9)

For ω > 0 the derivative of |P| is

d|P|/dω = η₀(γ² − ω²)/(ω² + γ²)².

It changes from positive to negative at ω = γ. The amplitude spectrum therefore peaks at

ω = v/ζ,  f = v/(2πζ),  (10)

with height η₀ζ/(2v). It vanishes at ω = 0 because the compressive and tensile halves have equal and opposite areas.

8. Illustration: nickel film, 800 nm pump

Consider a (001) nickel film of thickness 300 nm, initially at 293 K, with a surface temperature rise ΔT = 20 K. The strain is evaluated at depth z = 100 nm.

Compiled values:
- C₁₁ = 248.1 GPa and C₁₂ = 154.9 GPa at room temperature (Blaschke);
- a = 13.4 ppm/K at 293 K (Kaye and Laby Online).

Assumed model parameters:
- density ρ = 8900 kg/m³;
- extinction coefficient κ = 4.5 at the pump wavelength λ.

Heating depth. The light field decays as exp(−2πκz/λ), and the absorbed power density follows its square. With a constant heat capacity and heat that stays where it is absorbed, the temperature rise has the same profile. Light returning from the back face is left out of the model. Then

ζ = λ/(4πκ) = 14.1 nm.

Strain scale. The elastic constants give ν = 0.384, and (2) gives

η₀ = 6.03 × 10⁻⁴.

Sound speed. From (3), v = 5280 m/s.

Timing. The front reaches the chosen depth at z/v = 18.9 ps. A signal from the back face, at depth d, needs the time (d − z)/v = 37.9 ps to reach the same depth. Until then the half-space solution holds there, whatever lies behind the film. The front passes before this limit.

Strain at the front. Equations (6) and (7) give

η₋ = −3.01 × 10⁻⁴ just ahead,
η₊ = 3.02 × 10⁻⁴ just behind.

Surface. When the front is at the chosen depth, the surface has moved outwards by 0.00852 nm.

Energy. Equation (8) gives 3.19 × 10⁻⁴ J/m² for the wave part.

Spectrum. The peak lies at

ω = v/ζ = 3.73 × 10¹¹ rad/s,  f = 59.4 GHz.

The values that contain ρ or κ belong to the model film. In this model the pump wavelength enters the peak frequency through ζ: at fixed κ, a shorter wavelength gives a smaller ζ and a higher f.